\section{The small-void assumption behind the residual resistivity dipole}

A void in a current-carrying metal line deflects electrons, and the carriers piled up around it are neutralised by a dipolar potential. Landauer's expression for this dipole assumes that the void radius $a$ is small compared with the background mean free path $l$. This section finds where that assumption enters, derives the first correction in $a/l$, and evaluates it for an insulating nanovoid in a model metal.

\subsection{Premises and conventions}

The electrons have charge $-e$, density $n$, mass $m$, Fermi wave number $k_F$ and Fermi velocity $v_F=\hbar k_F/m$. Far from the void the current density is $j\hat{\mathbf z}$, and $\theta$ is measured from $\hat{\mathbf z}$. Background scattering is elastic and isotropic. The void is an empty sphere centred at the origin that reflects electrons specularly along classical trajectories. The screening length is taken to zero, so the metal is neutral at every point outside the void.

Let $\varepsilon=\hbar^2k^2/2m-e\phi$ be the total energy, with $\phi$ the electrostatic potential. To first order in the current,
\begin{equation}
 f=f_0(\varepsilon)+\left(-\frac{\partial f_0}{\partial\varepsilon}\right)A\,\psi(\mathbf r,\hat{\mathbf k}),
\end{equation}
where $f_0$ is the Fermi function at low temperature and $A$ is a constant energy. Write $\langle\cdots\rangle$ for the average $\int d\Omega_k/4\pi$ over all directions $\hat{\mathbf k}$. The stationary Boltzmann equation becomes
\begin{equation}
 l\,\hat{\mathbf k}\cdot\nabla\psi=\langle\psi\rangle-\psi .
 \label{eq:bte}
\end{equation}
The density change is $N_F(A\langle\psi\rangle+e\phi)$, with $N_F=3n/(mv_F^2)$ the density of states for both spins. Neutrality therefore gives
\begin{equation}
 \phi=-\frac{A}{e}\langle\psi\rangle .
 \label{eq:neutral}
\end{equation}
Without the void, Eq.~(\ref{eq:bte}) has the solution
\begin{equation}
 \psi_\infty=\hat k_z-\frac{z}{l}.
 \label{eq:inf}
\end{equation}
Its current density is $j=-eN_Fv_FA/3$, so that
\begin{equation}
 A=-\frac{\hbar k_F}{ne}\,j=-e\rho l\,j,\qquad \rho l=\frac{\hbar k_F}{ne^2},
\end{equation}
where $\rho$ is the background resistivity. The potential is then $\phi=-\rho jz$, which is Ohm's law with field $E=\rho j$.

\subsection{Where the assumption enters}

Put $\psi=\psi_\infty+h$ and $\bar h=\langle h\rangle$. For a scatterer much smaller than $l$, take the electrons that strike it to have the distribution $\psi=\hat k_z$. This is the small-void assumption. It drops the term $-z/l$ across the scatterer, and it ignores electrons that leave the scatterer, collide with the background and return.

At a distance $r$ much larger than the scatterer and much smaller than $l$, scattering into the direction $\hat{\mathbf r}$ adds electrons, and the shadow removes them. For a spherically symmetric scatterer with differential cross section $d\sigma/d\Omega$ and deflection angle $\Theta$, the balance is
\begin{equation}
 \bar h=\frac{\cos\theta}{4\pi r^2}\int(\cos\Theta-1)\frac{d\sigma}{d\Omega}\,d\Omega
 =-\frac{\sigma_{\rm tr}\cos\theta}{4\pi r^2}.
 \label{eq:ball}
\end{equation}
Here the shadow is averaged over a small range of angles around the forward direction. Equation~(\ref{eq:neutral}) turns this into the Landauer dipole,
\begin{equation}
 \phi_L=-\frac{\rho l\,\sigma_{\rm tr}\,j\cos\theta}{4\pi r^2}.
 \label{eq:landauer}
\end{equation}
The potential is raised on the side from which the current arrives. A specular sphere has $d\sigma/d\Omega=a^2/4$ and hence $\sigma_{\rm tr}=\pi a^2$.

\subsection{The dipole as a momentum balance}

To go beyond the assumption, the far dipole must be tied to what happens at the void surface. For $r\gg l$ write
\begin{equation}
 \bar h=-\frac{S\cos\theta}{4\pi r^2},\qquad
 h\simeq\bar h-l\,\hat{\mathbf k}\cdot\nabla\bar h ,
 \label{eq:far}
\end{equation}
which defines the effective cross section $S$. The function $\psi^\dagger=\hat k_z+z/l$ satisfies $-l\,\hat{\mathbf k}\cdot\nabla\psi^\dagger=\langle\psi^\dagger\rangle-\psi^\dagger$. Combined with Eq.~(\ref{eq:bte}), this gives
\begin{equation}
 \nabla\cdot\langle\hat{\mathbf k}\,\psi\,\psi^\dagger\rangle=0 .
\end{equation}
The flux of this vector through a distant sphere therefore equals its flux through the void surface, with the normal $\mathbf n$ pointing into the metal in the latter case.

On the distant sphere $\psi_\infty$ contributes nothing, because it solves Eq.~(\ref{eq:bte}) throughout the enclosed ball. The contribution of $h$ is
\begin{equation}
 \oint\frac{\cos\theta}{3}\left(\bar h-r\frac{\partial\bar h}{\partial r}\right)dS=-\frac S3 .
\end{equation}
On the void the term $z/l$ of $\psi^\dagger$ drops out, since specular reflection lets no net current through any surface element. Let $\mu=-\mathbf n\cdot\hat{\mathbf k}>0$ for an incoming electron. It leaves along $\hat{\mathbf k}+2\mu\mathbf n$ with the same value of $\psi$. Adding the incoming and outgoing parts gives
\begin{equation}
 S=-6\oint n_z\,\langle\mu^2\psi\rangle_{\rm in}\,dS,
 \label{eq:S}
\end{equation}
where the subscript restricts the integral $\int d\Omega_k/4\pi$ to incoming directions. With $\psi=\hat k_z$, the average over azimuth about $\mathbf n$ replaces $\hat k_z$ by $-\mu n_z$, and $S=\pi a^2$. The Landauer coefficient thus holds both for $a\ll r\ll l$ and for $r\gg l$.

\subsection{First correction in $a/l$}

Integrating Eq.~(\ref{eq:bte}) backwards along an incoming path gives the distribution that strikes the surface at $\mathbf r=a\mathbf n$:
\begin{equation}
 \psi_{\rm in}=\hat k_z-\frac{a n_z}{l}
 +\frac1l\int_0^\infty e^{-s/l}\,\bar h(a\mathbf n-s\hat{\mathbf k})\,ds .
 \label{eq:in}
\end{equation}
The first term is the one kept in the Landauer result. The other two supply the correction.

\paragraph{Potential drop across the void.} The second term, inserted in Eq.~(\ref{eq:S}), contributes
\begin{equation}
 S_1=\frac{6a}{l}\cdot\frac{4\pi a^2}{3}\cdot\frac12\int_0^1\mu^2\,d\mu=\frac{4\pi a^3}{3l}.
\end{equation}

\paragraph{Returning electrons.} In the third term, use the leading form of $\bar h$ near the void and set $e^{-s/l}$ to one. An electron that leaves the surface with $\mu=\mathbf n\cdot\hat{\mathbf k}$ carries $h=-2\mu n_z$. At a point $\mathbf R$ in the metal,
\begin{equation}
 \bar h(\mathbf R)=-2\langle\mu n_z\rangle_{\mathbf R}=-G(R/a)\cos\theta ,
\end{equation}
where the subscript restricts the directions to those that come from the void. Let $x$ be the cosine of the angle between $\mathbf n$ and $\mathbf R$, and let $u=R/a$. The surface point lies at the distance $a\sqrt{1+u^2-2ux}$ from $\mathbf R$, with $\mu=(ux-1)/\sqrt{1+u^2-2ux}$. Converting solid angle at $\mathbf R$ to surface area gives
\begin{align}
 G(u)&=\int_{1/u}^1\frac{x\,(ux-1)^2}{(1+u^2-2ux)^2}\,dx \nonumber\\
 &=\frac1{4u^2}+\frac{3u^2-1}{8u}-\frac{(u^2-1)(3u^2+1)}{16u^2}\ln\frac{u+1}{u-1}.
 \label{eq:G}
\end{align}
For large $u$ this tends to $1/(4u^2)$, in agreement with Eq.~(\ref{eq:ball}).

For a fixed direction, $\mu\,dS\,ds$ is the volume element $d^3R$. Reversing the direction maps paths that reach the void onto paths that leave it. The third term of Eq.~(\ref{eq:in}) therefore contributes
\begin{equation}
 S_2=-\frac6l\int\bar h\,\langle\mu n_z\rangle_{\mathbf R}\,d^3R
 =\frac3l\int\bar h^2\,d^3R=\frac{4\pi a^3}{l}J,
\end{equation}
\begin{equation}
 J=\int_1^\infty u^2G(u)^2\,du .
\end{equation}
The integrand falls as $u^{-2}$, so the integral converges, and its value is $J=$ 0.115.

Adding the three parts gives
\begin{equation}
 S=\pi a^2\left(1+C\,\frac al+\cdots\right),\qquad C=\frac43+4J .
 \label{eq:result}
\end{equation}
The coefficient is $C=$ 1.79. Of this, 1.33 comes from the potential drop across the void and 0.459 from returning electrons. Both parts are positive, so the Landauer expression underestimates the dipole at this order.

The order of the omitted terms follows from the same integrals. For $a<r<l$, expanding $e^{-s/l}$ in Eq.~(\ref{eq:in}) changes the integrand by an amount of order $a^2/(lr)$, against the leading $a^2/r^2$. Its contribution to $S$ is of order
\begin{equation}
 \frac1l\int_a^l\frac{a^2}{r^2}\,\frac{a^2}{lr}\,r^2\,dr=\frac{a^4}{l^2}\ln\frac la .
\end{equation}
The dots in Eq.~(\ref{eq:result}) therefore stand for terms of relative order $(a/l)^2\ln(l/a)$.

\subsection{Comparison with the classical dipole}

If Ohm's law held right up to the surface of an insulating sphere, the condition of zero normal current would give
\begin{equation}
 \phi=-E\left(r+\frac{a^3}{2r^2}\right)\cos\theta .
\end{equation}
The classical dipole strength is thus $Ea^3/2$ with $E=\rho j$. The strength found here is $\rho l\,S\,j/4\pi$, and the ratio of the two is
\begin{equation}
 \frac{\rho l\,S\,j/4\pi}{Ea^3/2}=\frac{l}{2a}+\frac C2+\cdots .
 \label{eq:ratio}
\end{equation}
The first term is Landauer's. The correction adds $C/2=$ 0.896 classical dipoles, whatever the values of $a$ and $l$ within the expansion. Simply adding a full classical dipole to the Landauer dipole would correspond to $C=2$ and would overestimate the first correction.

For the model metal, assume a mean free path of 40 nm. The table lists three assumed void radii. The last two columns keep the terms written in Eqs.~(\ref{eq:result}) and (\ref{eq:ratio}).

\begin{center}
\begin{tabular}{cccc}
\hline
$a$ (nm) & $l/2a$ & $l/2a+C/2$ & $C\,a/l$ (\%)\\
\hline
1 & 20.0 & 20.9 & 4.48\\
2 & 10.0 & 10.9 & 8.96\\
4 & 5.00 & 5.90 & 17.9\\
\hline
\end{tabular}
\end{center}

At each of these radii the Landauer dipole exceeds the classical one, and the correction increases it further.

\subsection{Consequence for the resistivity}

Consider voids of number density $N_d$, to first order in $N_d$ and at fixed mean current density. Averaged over a plane of area $\mathcal A$ normal to $\mathbf j$, the potential of one dipole is
\begin{equation}
 -\frac{\rho l\,S\,j}{4\pi\mathcal A}\int_0^\infty\frac{z\,2\pi q\,dq}{(q^2+z^2)^{3/2}}
 =-\frac{\rho l\,S\,j}{2\mathcal A}\,{\rm sgn}\,z .
\end{equation}
Each void thus adds a potential drop $\rho l\,S\,j/\mathcal A$ along the current. The mean field of all the voids is $N_d\,\rho l\,S\,j$, and the added resistivity is
\begin{equation}
 \delta\rho=N_d\,\frac{\hbar k_F}{ne^2}\,S
 =N_d\,\frac{\hbar k_F\,\pi a^2}{ne^2}\left(1+C\,\frac al+\cdots\right).
\end{equation}
With $S=\sigma_{\rm tr}$ this is the Drude resistivity for the scattering rate $N_dv_F\sigma_{\rm tr}$. The dipole and the resistivity therefore receive the same relative correction.

Take voids of radius 2 nm at an assumed density of 10¹⁶ cm$^{-3}$. The Landauer term gives $\delta\rho/\rho=N_d\,l\,\pi a^2=$ 0.503 \%. The first correction raises this to 0.548 \%. The classical dipole alone would give $2\pi a^3N_d=$ 0.0503 \%. In this model the small-void assumption thus omits 8.96 \% of the Landauer value at first order, while the classical formula misses most of the added resistivity.